**Open-system biaxial compliance of a thin film**

At fixed solute potential, the biaxial compliance is 1/M + 2α²Ω/f''. Here M is the biaxial modulus at fixed composition, α the linear expansion per unit composition, Ω the volume per host atom, and f'' the curvature of the stress-free free energy per host atom. The program asserts this result against numerical equilibrium of a three-dimensional elastic and chemical energy, and against explicit sums over lattice occupations. It also asserts the uniaxial compliances, the form for composition-dependent coefficients, the reaction stress of a clamped film and the stability limits for uniform changes. For a reduced-ceria model with rough typical inputs at 1273 K, exchange lowers the modulus from 286 to 238 GPa. If the film is clamped while stress-free at the composition CeO(1.95), a tenfold fall in oxygen pressure then puts it under a compressive stress of 0.47 GPa. The output also sizes elastic anisotropy, defect interactions, lattice softening and exchange time; the modulus differs more between (001) and (111) films than it changes through exchange.

## Numerical check

```python
"""Open-system biaxial compliance of a thin film.

Result under test, at fixed solute potential mu:
    d(strain)/d(stress) = 1/M + 2 alpha^2 Omega / f''
M      biaxial modulus E/(1-nu) at fixed composition
alpha  linear stress-free strain per unit composition x
Omega  reference volume per host atom
f''    second derivative of stress-free free energy per host atom
Example: CeO(2-x) with rough typical inputs and ideal mixing of
oxygen vacancies and localized electrons. Energies eV, lengths nm;
stresses enter in GPa and are converted to eV/nm^3.
"""
import numpy as np
import sympy as sp
from scipy.constants import e as charge, k as boltzmann
from scipy.special import gammaln

GPA = 1e9 * 1e-27 / charge          # eV/nm^3 per GPa
T = 1273.0
kT = boltzmann * T / charge
young, nu = 200.0, 0.30             # GPa, dimensionless
alpha, x0 = 0.10, 0.05
lattice = 0.541                    # nm, four Ce per cubic cell
omega = lattice**3 / 4
M = young / (1 - nu)


def curvature(x):
    return kT * (1 / (x * (1 - x / 2)) + 2 / (x * (1 - 2 * x)))


fpp = curvature(x0)
closed = 1 / M
chemical = 2 * alpha**2 * omega * GPA / fpp
opened = closed + chemical

# Full energy per host atom, including all three normal strains.
# b is the relative slope of Young's modulus; c bends the expansion.
ex, ey, ez, x, b, c = sp.symbols("ex ey ez x b c", real=True)
y, p = x / 2, 2 * x
free_energy = kT * (2 * (y * sp.log(y) + (1 - y) * sp.log(1 - y))
                    + p * sp.log(p) + (1 - p) * sp.log(1 - p))
E_x = young * GPA * (1 + b * (x - x0))
lame = E_x * nu / ((1 + nu) * (1 - 2 * nu))
shear = E_x / (2 * (1 + nu))
free_strain = alpha * (x - x0) + c * (x - x0)**2 / 2
elastic = [q - free_strain for q in (ex, ey, ez)]
energy = free_energy + omega * (
    lame * sum(elastic)**2 / 2 + shear * sum(q**2 for q in elastic))
variables = (ex, ey, ez, x)
gradient_s = [sp.diff(energy, q) for q in variables]
hessian_s = [[sp.diff(g, q) for q in variables] for g in gradient_s]
gradient = sp.lambdify((*variables, b, c), gradient_s, "numpy")
hessian = sp.lambdify((*variables, b, c), hessian_s, "numpy")
mu0 = float(gradient(0.0, 0.0, 0.0, x0, 0.0, 0.0)[3])


def equilibrium(mu, sx=0.0, sy=0.0, bend_E=0.0, bend_a=0.0,
                clamped=False):
    """Stationary strains, composition and in-plane stress in GPa."""
    state = np.array([0.0, 0.0, 0.0, x0])
    free = np.array([2, 3]) if clamped else np.arange(4)
    load = np.array([omega * GPA * sx, omega * GPA * sy, 0.0, mu])
    for _ in range(40):
        g = np.array(gradient(*state, bend_E, bend_a), dtype=float)
        h = np.array(hessian(*state, bend_E, bend_a), dtype=float)
        state[free] -= np.linalg.solve(h[np.ix_(free, free)],
                                       (g - load)[free])
    g = np.array(gradient(*state, bend_E, bend_a), dtype=float)
    assert np.max(np.abs((g - load)[free])) < 1e-11
    return state, g[0] / (omega * GPA)


def measured_slope(stress, bend_E=0.0, bend_a=0.0, step=0.01):
    hi = equilibrium(mu0, stress + step, stress + step, bend_E, bend_a)[0]
    lo = equilibrium(mu0, stress - step, stress - step, bend_E, bend_a)[0]
    return (hi[0] - lo[0]) / (2 * step)


def general_compliance(comp, stress, bend_E=0.0, bend_a=0.0):
    d = comp - x0
    s = 1 / (M * (1 + bend_E * d))
    s1 = -bend_E * s / (1 + bend_E * d)
    s2 = 2 * bend_E**2 * s / (1 + bend_E * d)**2
    e1 = alpha + bend_a * d
    w = omega * GPA
    stiffness = curvature(comp) - 2 * w * stress * bend_a - w * s2 * stress**2
    return s + 2 * w * (e1 + s1 * stress)**2 / stiffness


# Tolerances cover the second-order finite-difference error.
slope_zero = measured_slope(0.0)
assert np.isclose(slope_zero, opened, rtol=1e-5)
assert np.isclose(measured_slope(0.0, -3.0, 0.5), opened, rtol=1e-4)
test_load = 0.5
for be, ba in ((0.0, 0.0), (-3.0, 0.5)):
    comp = equilibrium(mu0, test_load, test_load, be, ba)[0][3]
    assert np.isclose(measured_slope(test_load, be, ba),
                      general_compliance(comp, test_load, be, ba), rtol=1e-5)

# Uniaxial loading separates the direct and cross compliances.
step = 0.01
difference = (equilibrium(mu0, step, 0.0)[0]
              - equilibrium(mu0, -step, 0.0)[0]) / (2 * step)
assert np.isclose(difference[0], 1 / young + chemical / 2, rtol=1e-5)
assert np.isclose(difference[1], -nu / young + chemical / 2, rtol=1e-5)
dx_dsigma = 2 * omega * GPA * alpha / fpp
assert np.isclose(difference[3], dx_dsigma / 2, rtol=1e-5)

# Explicit occupation sums, with strain energy from the stiffness matrix.
lam = young * GPA * nu / ((1 + nu) * (1 - 2 * nu))
G_shear = young * GPA / (2 * (1 + nu))
C = lam * np.ones((3, 3)) + 2 * G_shear * np.eye(3)


def occupation_sum(N):
    n = np.arange(1, N // 2)
    comp = n / N
    count = (gammaln(2*N + 1) - gammaln(n + 1) - gammaln(2*N - n + 1)
             + gammaln(N + 1) - gammaln(2*n + 1) - gammaln(N - 2*n + 1))

    def average(stress):
        sv = np.array([stress, stress, 0.0]) * GPA
        el = np.linalg.solve(C, sv)
        total = el[:, None] + alpha * (comp - x0)
        potential = omega * (sv @ el / 2 - sv @ total)
        logw = count + (mu0 * n - N * potential) / kT
        weight = np.exp(logw - logw.max())
        weight /= weight.sum()
        mean = weight @ comp
        return weight @ total[0], weight @ (comp - mean)**2

    h = 0.05
    slope = (average(h)[0] - average(-h)[0]) / (2 * h)
    return slope - closed, average(0.0)[1]


small_N, large_N = 2000, 200000
chem_small, _ = occupation_sum(small_N)
chem_large, variance = occupation_sum(large_N)
assert abs(chem_large / chemical - 1) < 1e-3
assert abs(chem_large / chemical - 1) < abs(chem_small / chemical - 1)
assert np.isclose(large_N * variance, kT / fpp, rtol=1e-3)

# Reaction stress at fixed in-plane strain.
clamp_energy = 2 * M * GPA * omega * alpha**2
reaction_slope = -M * alpha / (fpp + clamp_energy)
dm = 1e-4
numeric_reaction = (equilibrium(mu0 + dm, clamped=True)[1]
                    - equilibrium(mu0 - dm, clamped=True)[1]) / (2 * dm)
assert np.isclose(numeric_reaction, reaction_slope, rtol=1e-5)
decade_mu = 0.5 * kT * np.log(10)
clamped_state, reaction = equilibrium(mu0 + decade_mu, clamped=True)
free_state, _ = equilibrium(mu0 + decade_mu)
assert reaction < 0 and x0 < clamped_state[3] < free_state[3]


# Stability limits from eigenvalues of the full quadratic energy.
def least_eigenvalue(f2, clamped):
    H = np.zeros((4, 4))
    one = np.ones(3)
    H[:3, :3] = omega * C
    H[:3, 3] = H[3, :3] = -omega * alpha * (C @ one)
    H[3, 3] = f2 + omega * alpha**2 * one @ C @ one
    if clamped:
        H = H[2:, 2:]
    return np.linalg.eigvalsh(H)[0]


assert least_eigenvalue(0.01, False) > 0 > least_eigenvalue(-0.01, False)
assert least_eigenvalue(-0.99 * clamp_energy, True) > 0
assert least_eigenvalue(-1.01 * clamp_energy, True) < 0

# Cubic anisotropy, using rough ceria stiffnesses.
c11, c12, c44 = 400.0, 105.0, 60.0


def cubic_modulus(normal, direction):
    nrm = np.array(normal) / np.linalg.norm(normal)
    t = np.array(direction) / np.linalg.norm(direction)
    stress = np.eye(3) - np.outer(nrm, nrm)
    normal_block = c12 * np.ones((3, 3)) + (c11 - c12) * np.eye(3)
    strain = stress / (2 * c44)
    np.fill_diagonal(strain, np.linalg.solve(normal_block, np.diag(stress)))
    return 1 / (t @ strain @ t)


M001 = cubic_modulus([0, 0, 1], [1, 0, 0])
M111 = cubic_modulus([1, 1, 1], [1, -1, 0])
assert np.isclose(M111, cubic_modulus([1, 1, 1], [1, 1, -2]))
assert np.isclose(M001, cubic_modulus([0, 0, 1], [1, 1, 0]))

# Sizes of other neglected effects.
exponent_ideal = 2 * x0 * fpp / kT
exponent_interacting = 4.0
fpp_interacting = exponent_interacting * kT / (2 * x0)
chem_interacting = 2 * alpha**2 * omega * GPA / fpp_interacting
x_tension = equilibrium(mu0, test_load, test_load)[0][3]
x_compression = equilibrium(mu0, -test_load, -test_load)[0][3]
tangent_tension = general_compliance(x_tension, test_load)
tangent_compression = general_compliance(x_compression, -test_load)
soft_slope = -3.0
x_soft = equilibrium(mu0, test_load, test_load, soft_slope)[0][3]
tangent_soft = general_compliance(x_soft, test_load, soft_slope)
thermal_coefficient = 1.2e-5
thickness_nm, exchange_cm_s, diffusion_cm2_s = 200.0, 1e-4, 1e-5
thickness_cm = thickness_nm * 1e-7


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Temperature", T, "K")
show("Thermal energy kT", kT, "eV")
show("Young modulus (rough)", young, "GPa")
show("Poisson ratio (rough)", nu)
show("Expansion alpha per unit delta (rough)", alpha)
show("Initial delta", x0)
show("Cubic lattice parameter (rough)", lattice, "nm")
show("Omega per Ce", omega, "nm^3")
show("Conversion of 1 GPa", GPA, "eV/nm^3")
show("Ideal f''", fpp, "eV")
show("Dilute estimate 3kT/delta", 3 * kT / x0, "eV")
show("Closed modulus M", M, "GPa")
show("Closed compliance 1/M", 1000 * closed, "1/TPa")
show("Chemical compliance", 1000 * chemical, "1/TPa")
show("Open compliance, formula", 1000 * opened, "1/TPa")
show("Open compliance, 3D minimization", 1000 * slope_zero, "1/TPa")
show("Open modulus", 1 / opened, "GPa")
show("Modulus reduction", 100 * (1 - closed / opened), "%", 4)
show("Composition response d(delta)/d(stress)", dx_dsigma, "1/GPa")
show("Occupation sum, small number of Ce", small_N, "", 6)
show("Its chemical compliance", 1000 * chem_small, "1/TPa", 6)
show("Occupation sum, large number of Ce", large_N, "", 6)
show("Its chemical compliance", 1000 * chem_large, "1/TPa", 6)
show("Shift between sums", 100 * (chem_large / chem_small - 1), "%", 3)
show("Clamping energy 2 M Omega alpha^2", clamp_energy, "eV")
show("Reaction slope d(stress)/d(mu)", reaction_slope, "GPa/eV")
show("mu rise for tenfold lower p(O2)", decade_mu, "eV")
show("Reaction stress, linear", reaction_slope * decade_mu, "GPa", 4)
show("Reaction stress, full solution", reaction, "GPa", 4)
show("Final delta, clamped film", clamped_state[3], "", 4)
show("Final delta, stress-free film", free_state[3], "", 4)
show("Test load magnitude", test_load, "GPa")
show("Delta under tension", x_tension)
show("Delta under compression", x_compression)
show("Open compliance under tension", 1000 * tangent_tension, "1/TPa")
show("Open compliance under compression", 1000 * tangent_compression, "1/TPa")
print(f"Cubic C11, C12, C44 (rough): {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
show("Closed M for (001)", M001, "GPa", 4)
show("Open M for (001)", 1 / (1 / M001 + chemical), "GPa", 4)
show("Closed M for (111)", M111, "GPa", 4)
show("Open M for (111)", 1 / (1 / M111 + chemical), "GPa", 4)
show("Ideal n in delta ~ p(O2)^(-1/n)", exponent_ideal, "", 4)
show("Interacting-defect trial n", exponent_interacting)
show("Chemical compliance at trial n", 1000 * chem_interacting, "1/TPa", 4)
show("Open modulus at trial n", 1 / (closed + chem_interacting), "GPa", 4)
show("Trial d(ln E)/d(delta) at initial delta", soft_slope)
show("Tension compliance with that slope", 1000 * tangent_soft, "1/TPa")
show("Omega change from reduction", 300 * alpha * x0, "%", 3)
show("Thermal expansion coefficient (rough)", thermal_coefficient, "1/K")
show("Omega change from heating above 293 K",
     300 * thermal_coefficient * (T - 293), "%", 3)
show("Film thickness", thickness_nm, "nm")
show("Surface exchange coefficient (rough)", exchange_cm_s, "cm/s")
show("Chemical diffusivity (rough)", diffusion_cm2_s, "cm^2/s")
show("Surface exchange time", thickness_cm / exchange_cm_s, "s", 3)
show("Diffusion time", thickness_cm**2 / diffusion_cm2_s, "s", 3)
print("verified")
```

It prints:

```
Temperature: 1273 K
Thermal energy kT: 0.1097 eV
Young modulus (rough): 200 GPa
Poisson ratio (rough): 0.3
Expansion alpha per unit delta (rough): 0.1
Initial delta: 0.05
Cubic lattice parameter (rough): 0.541 nm
Omega per Ce: 0.039585 nm^3
Conversion of 1 GPa: 6.2415 eV/nm^3
Ideal f'': 7.1257 eV
Dilute estimate 3kT/delta: 6.5819 eV
Closed modulus M: 285.71 GPa
Closed compliance 1/M: 3.5 1/TPa
Chemical compliance: 0.69346 1/TPa
Open compliance, formula: 4.1935 1/TPa
Open compliance, 3D minimization: 4.1935 1/TPa
Open modulus: 238.47 GPa
Modulus reduction: 16.54 %
Composition response d(delta)/d(stress): 0.0069346 1/GPa
Occupation sum, small number of Ce: 2000
Its chemical compliance: 0.69361 1/TPa
Occupation sum, large number of Ce: 200000
Its chemical compliance: 0.693467 1/TPa
Shift between sums: -0.0207 %
Clamping energy 2 M Omega alpha^2: 1.4118 eV
Reaction slope d(stress)/d(mu): -3.3466 GPa/eV
mu rise for tenfold lower p(O2): 0.1263 eV
Reaction stress, linear: -0.4227 GPa
Reaction stress, full solution: -0.4715 GPa
Final delta, clamped film: 0.0665
Final delta, stress-free film: 0.07085
Test load magnitude: 0.5 GPa
Delta under tension: 0.053579
Delta under compression: 0.046641
Open compliance under tension: 4.2386 1/TPa
Open compliance under compression: 4.1505 1/TPa
Cubic C11, C12, C44 (rough): 400, 105, 60 GPa
Closed M for (001): 449.9 GPa
Open M for (001): 342.9 GPa
Closed M for (111): 258.4 GPa
Open M for (111): 219.1 GPa
Ideal n in delta ~ p(O2)^(-1/n): 6.496
Interacting-defect trial n: 4
Chemical compliance at trial n: 1.126 1/TPa
Open modulus at trial n: 216.2 GPa
Trial d(ln E)/d(delta) at initial delta: -3
Tension compliance with that slope: 4.361 1/TPa
Omega change from reduction: 1.5 %
Thermal expansion coefficient (rough): 1.2e-05 1/K
Omega change from heating above 293 K: 3.53 %
Film thickness: 200 nm
Surface exchange coefficient (rough): 0.0001 cm/s
Chemical diffusivity (rough): 1e-05 cm^2/s
Surface exchange time: 0.2 s
Diffusion time: 4e-05 s
verified
```
